**Dirac anticommutator, locality and the energy under commutator quantization**

For the free Dirac field, {ψ(x), ψ̄(y)} = (i∂̸ + κ) iΔ(x − y), where κ = mc/ħ and Δ is the Pauli-Jordan function; it vanishes at spacelike separation. The program builds the anticommutator from numerically diagonalized Dirac modes, smeared by a Gaussian, and asserts agreement with the smeared closed form at a spacelike, a timelike and a near-cone point. At the spacelike point the largest matrix elements of the particle and antiparticle parts each have modulus about 7.7 × 10⁻⁴ in units of κ³, and their sum is zero to rounding. It also diagonalizes the Dirac Hamiltonian at one wave vector with commuting and with anticommuting components, and asserts that both obey the same equation of motion. With commutators the lowest energy falls by 1.25 mc² for each added quantum, through N = 6; with anticommutators it stops at −2.5 mc². Further assertions cover three attempts to keep commutators, which lead to negative norm, wrong time evolution or a commutator that does not vanish at spacelike separation.

## Check in Python

```python
"""Result under test, for the free Dirac field (kappa = m c / hbar, x0 = c t):
  {psi(x), psibar(y)} = (i dslash + kappa) i Delta(x - y), zero at spacelike x - y,
  Delta(t, r) = -Integral d3k/(2 pi)^3 exp(i k.r) sin(w t)/w, w = sqrt(k^2 + kappa^2),
while canonical commutators on a positive-norm space give energy unbounded below.
Lengths are in reduced Compton wavelengths (kappa = 1), t means c t, and energies
are in m c^2. Distributions are smeared in space by a normalized Gaussian of width
sigma, which multiplies each Fourier mode by exp(-sigma^2 k^2 / 2).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import j0, j1, jv, kv

# ---------- Dirac matrices and one-particle Hamiltonian ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
identity2, identity4 = np.eye(2), np.eye(4)
gamma0 = np.kron(np.diag([1.0, -1.0]), identity2).astype(complex)
alpha = np.array([np.kron(np.array([[0, 1], [1, 0]]), s) for s in pauli])
gamma3 = gamma0 @ alpha[2]


def dirac_hamiltonian(k):
    return np.einsum('...i,iab->...ab', k, alpha) + gamma0


def gauss_nodes(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (high - low) * x + 0.5 * (high + low), 0.5 * (high - low) * w


# ---------- mode sum from numerically diagonalized Dirac modes ----------
sigma = 0.2
k_rad, w_rad = gauss_nodes(200, 0.0, 45.0)
cosines, w_cos = gauss_nodes(120, -1.0, 1.0)
azimuths = 2 * np.pi * np.arange(4) / 4
K, C, F = np.meshgrid(k_rad, cosines, azimuths, indexing='ij')
sines = np.sqrt(1 - C**2)
k_vectors = np.stack([K * sines * np.cos(F), K * sines * np.sin(F), K * C],
                     axis=-1).reshape(-1, 3)
weights = (w_rad[:, None, None] * w_cos[None, :, None] * (2 * np.pi / 4)
           * K**2 * np.exp(-0.5 * sigma**2 * K**2) / (2 * np.pi)**3).reshape(-1)
mode_energy, mode_vector = np.linalg.eigh(dirac_hamiltonian(k_vectors))


def mode_sum(t, r):
    """Particle and antiparticle parts of {psi, psibar}, separation r on axis 3."""
    parts = []
    for columns in (slice(2, 4), slice(0, 2)):
        vec = mode_vector[:, :, columns]
        phase = np.exp(1j * k_vectors[:, 2:3] * r - 1j * mode_energy[:, columns] * t)
        left = vec * (weights[:, None] * phase)[:, None, :]
        matrix = np.einsum('qan,qbn->ab', left, vec.conj())
        parts.append(matrix @ gamma0)
    return parts


# ---------- closed forms, smeared in position space ----------
def kernel(r, r_source, width):
    return (np.exp(-(r - r_source)**2 / (2 * width**2))
            - np.exp(-(r + r_source)**2 / (2 * width**2))) / (
                r * width * np.sqrt(2 * np.pi))


def smeared_delta(t, r, width=sigma):
    """Light-cone shell plus Bessel interior, for t > 0."""
    rs, w = gauss_nodes(240, 0.0, t)
    s = np.sqrt(t**2 - rs**2)
    interior = np.sum(w * rs * j1(s) / (4 * np.pi * s) * kernel(r, rs, width))
    return interior - kernel(r, t, width) / (4 * np.pi)


def smeared_delta1(r):
    """Equal-time even function K1(r)/(2 pi^2 r), smeared."""
    rs, w = gauss_nodes(400, 0.0, 5.0)
    return np.sum(w * kv(1, rs) / (2 * np.pi**2) * kernel(r, rs, sigma))


def derivative(f, x, h=1e-3):
    return (8 * (f(x + h) - f(x - h)) - (f(x + 2 * h) - f(x - 2 * h))) / (12 * h)


def closed_matrix(t, r):
    d_t = derivative(lambda a: smeared_delta(a, r), t)
    d_r = derivative(lambda a: smeared_delta(t, a), r)
    return -gamma0 * d_t - gamma3 * d_r + 1j * identity4 * smeared_delta(t, r)


def components(matrix):
    """Coefficients of gamma0, gamma3 and i times the unit matrix."""
    return np.array([np.trace(gamma0 @ matrix) / 4, -np.trace(gamma3 @ matrix) / 4,
                     np.trace(matrix) / 4j]).real


points = {'spacelike': (1.0, 3.0), 'timelike': (3.0, 1.0), 'near cone': (2.0, 2.1)}
sums, closed = {}, {}
for name, (t, r) in points.items():
    sums[name] = mode_sum(t, r)
    closed[name] = closed_matrix(t, r)
    assert np.max(abs(sum(sums[name]) - closed[name])) < 1e-7, name
particle, antiparticle = sums['spacelike']
space_total = np.max(abs(particle + antiparticle))
assert space_total < 1e-11
assert np.max(abs(particle)) > 1e-5
assert np.max(abs(sum(sums['timelike']))) > 1e-3

# Equal times: only the smeared delta function times gamma0 remains.
r_near = 0.3
gaussian = np.exp(-r_near**2 / (2 * sigma**2)) / (2 * np.pi * sigma**2)**1.5
assert np.max(abs(sum(mode_sum(0.0, r_near)) - gamma0 * gaussian)) < 1e-10

# The smeared value approaches the point value quadratically in the width.
t, r = points['timelike']
s = np.sqrt(t**2 - r**2)
delta_point = j1(s) / (4 * np.pi * s)
slope = -jv(2, s) / (4 * np.pi * s)
point_components = np.array([-slope * t / s, slope * r / s, delta_point])
error_wide = smeared_delta(t, r, 0.2) - delta_point
error_narrow = smeared_delta(t, r, 0.1) - delta_point
width_ratio = error_wide / error_narrow
assert abs(width_ratio - 4) < 0.1

# Integral form of J0, evaluated on a contour shifted into the decaying region.
y, w = gauss_nodes(400, 0.0, 9.0)
shift = np.pi / 3
theta = y + 1j * shift * np.tanh(y)
jacobian = 1 + 1j * shift / np.cosh(y)**2
for x in (0.7, 2.5, 6.0):
    integral = np.sum(w * jacobian * np.exp(1j * x * np.cosh(theta)))
    assert abs(2 / np.pi * integral.imag - j0(x)) < 1e-9

# Particle function at complex time t - i eps against its K1 closed form.
k, w = gauss_nodes(600, 0.0, 90.0)
omega_k = np.sqrt(k**2 + 1)
for t, r in ((1.0, 3.0), (0.4, 1.5), (2.0, 1.0)):
    tau = t - 0.5j
    direct = np.sum(w * k * np.sin(k * r) / omega_k * np.exp(-1j * omega_k * tau))
    root = np.sqrt(r**2 - tau**2)
    assert abs(direct / (4 * np.pi**2 * r) - kv(1, root) / (4 * np.pi**2 * root)) < 1e-10
rho = np.sqrt(8.0)
d_plus = kv(1, rho) / (4 * np.pi**2 * rho)

# Commutator with positive-norm antiparticles and positive energy: not local.
r_equal = 2.0
part_p, part_a = mode_sum(0.0, r_equal)
nonlocal_matrix = (1j * gamma3 * derivative(smeared_delta1, r_equal)
                   + identity4 * smeared_delta1(r_equal))
assert np.max(abs(part_p - part_a - nonlocal_matrix)) < 1e-7
assert np.max(abs(part_p + part_a)) < 1e-11
nonlocal_scalar = (np.trace(part_p - part_a) / 4).real

# Commutator of bilinears written with anticommutators.
rng = np.random.default_rng(3)
A, B, Cm, D = rng.normal(size=(4, 5, 5))


def anti(p, q):
    return p @ q + q @ p


expanded = (A @ anti(B, Cm) @ D - anti(A, Cm) @ B @ D
            + Cm @ A @ anti(B, D) - Cm @ anti(A, D) @ B)
assert np.allclose(A @ B @ Cm @ D - Cm @ D @ A @ B, expanded, atol=1e-10)

# ---------- energy at one momentum: exact bosonic number sectors ----------
k_example = np.array([0.25, 0.5, 0.5])
h_one = dirac_hamiltonian(k_example)
omega = np.sqrt(k_example @ k_example + 1)
assert np.allclose(np.linalg.eigvalsh(h_one), [-omega, -omega, omega, omega])


def occupations(n):
    return [o for o in itertools.product(range(n + 1), repeat=4) if sum(o) == n]


def boson_annihilators(n):
    """Four matrices that map the n-quantum sector to the (n-1)-quantum sector."""
    source = occupations(n)
    target = {o: i for i, o in enumerate(occupations(n - 1))}
    result = np.zeros((4, len(target), len(source)))
    for column, occupation in enumerate(source):
        for mode in range(4):
            if occupation[mode]:
                lowered = list(occupation)
                lowered[mode] -= 1
                result[mode, target[tuple(lowered)], column] = np.sqrt(occupation[mode])
    return result


def second_quantize(ops):
    return sum(h_one[a, b] * ops[a].conj().T @ ops[b]
               for a in range(4) for b in range(4))


max_quanta = 6
bosons = {n: boson_annihilators(n) for n in range(1, max_quanta + 1)}
boson_h = {n: second_quantize(bosons[n]) for n in bosons}
boson_lowest = {n: np.linalg.eigvalsh(boson_h[n])[0] for n in bosons}
for n in bosons:
    assert abs(boson_lowest[n] + n * omega) < 1e-10
for n in range(1, max_quanta):
    up, here = bosons[n + 1], bosons[n]
    for a in range(4):
        evolution = up[a] @ boson_h[n + 1] - boson_h[n] @ up[a]
        assert np.allclose(evolution, np.einsum('b,bij->ij', h_one[a], up))
        for b in range(4):
            commutator = up[a] @ up[b].T - here[b].T @ here[a]
            assert np.allclose(commutator, (a == b) * np.eye(len(commutator)))

# ---------- same Hamiltonian with anticommuting components ----------
lower, parity = np.array([[0.0, 1.0], [0.0, 0.0]]), np.diag([1.0, -1.0])
fermions = []
for mode in range(4):
    operator = np.eye(1)
    for site in range(4):
        factor = parity if site < mode else lower if site == mode else identity2
        operator = np.kron(operator, factor)
    fermions.append(operator)
fermion_h = second_quantize(fermions)
for a in range(4):
    evolution = fermions[a] @ fermion_h - fermion_h @ fermions[a]
    assert np.allclose(evolution, sum(h_one[a, b] * fermions[b] for b in range(4)))
    for b in range(4):
        assert np.allclose(anti(fermions[a], fermions[b].T), (a == b) * np.eye(16))
        assert np.allclose(anti(fermions[a], fermions[b]), 0)
fermion_levels, fermion_states = np.linalg.eigh(fermion_h)
number = sum(f.T @ f for f in fermions)
ground = fermion_states[:, 0]
ground_number = (ground.conj() @ number @ ground).real
assert abs(fermion_levels[0] + 2 * omega) < 1e-10
assert abs(ground_number - 2) < 1e-10
assert fermion_levels[1] - fermion_levels[0] > omega - 1e-10

# ---------- two attempted escapes, on a truncated oscillator ----------
size = 9
a_op = np.diag(np.sqrt(np.arange(1, size)), 1)
keep = slice(0, size - 1)  # the highest state is spoiled by truncation
h_wrong = -omega * a_op @ a_op.T
change = a_op.T @ h_wrong - h_wrong @ a_op.T
assert np.allclose(change[keep, keep], omega * a_op.T[keep, keep])
metric = np.diag((-1.0)**np.arange(size))
d_bar = metric @ a_op.T @ metric
negative_commutator = a_op @ d_bar - d_bar @ a_op
assert np.allclose(negative_commutator[keep, keep], -np.eye(size - 1))
h_metric = -omega * a_op @ d_bar
change = d_bar @ h_metric - h_metric @ d_bar
assert np.allclose(change[keep, keep], -omega * d_bar[keep, keep])
metric_levels = np.linalg.eigvalsh(h_metric[keep, keep])
assert metric_levels[0] > 0
one_quantum = d_bar[:, 0]
metric_norm = one_quantum @ metric @ one_quantum
assert metric_norm < 0

# ---------- printed numbers ----------
compton_pm = const.hbar / (const.m_e * const.c) * 1e12
rest_kev = const.m_e * const.c**2 / const.e / 1e3
print(f"reduced Compton wavelength L = {compton_pm:.6f} pm")
print(f"electron rest energy mc^2 = {rest_kev:.4f} keV")
print(f"Gaussian smearing width = {sigma:.2f} L")
for name, (t, r) in points.items():
    print(f"{name} point: ct = {t:.1f} L, r = {r:.1f} L")
print("Largest matrix elements at the spacelike point, smeared:")
print(f"  particle part     = {np.max(abs(particle)):.6e} L^-3")
print(f"  antiparticle part = {np.max(abs(antiparticle)):.6e} L^-3")
print(f"  their sum         = {space_total:.1e} L^-3 (rounding)")
print(f"unsmeared D_plus at the spacelike point = {d_plus:.6e} L^-2")
print("Coefficients of gamma0, gamma3, i*unit matrix, in L^-3:")
for name in ('timelike', 'near cone'):
    for label, matrix in (('mode sum', sum(sums[name])), ('closed form', closed[name])):
        c0, c3, c1 = components(matrix)
        print(f"  {name}, {label}: {c0:.7f}, {c3:.7f}, {c1:.7f}")
c0, c3, c1 = point_components
print(f"  timelike, unsmeared: {c0:.7f}, {c3:.7f}, {c1:.7f}")
print(f"timelike unsmeared gamma0 part = {c0 / compton_pm**3:.5f} pm^-3")
print(f"unsmeared Delta at timelike point = {delta_point:.7f} L^-2")
print(f"smearing error ratio, widths 0.2 L and 0.1 L = {width_ratio:.4f}")
print(f"nonlocal commutator: ct = 0, r = {r_equal:.1f} L")
print(f"  its unit-matrix part, smeared = {nonlocal_scalar:.6e} L^-3")
print("momentum k = (%.2f, %.2f, %.2f) / L" % tuple(k_example))
print(f"mode energy = {omega:.4f} mc^2 = {omega * rest_kev:.3f} keV")
for n, energy in boson_lowest.items():
    print(f"commutators, N = {n}: lowest energy = {energy:.4f} mc^2")
print(f"commutators, N = {max_quanta}: lowest = {boson_lowest[max_quanta]*rest_kev:.2f} keV")
print(f"anticommutators, all 16 states: lowest = {fermion_levels[0]:.4f} mc^2")
print(f"  the same in keV = {fermion_levels[0] * rest_kev:.2f} keV")
print(f"  quanta in that lowest state = {ground_number:.1f}")
print(f"  gap to next level = {fermion_levels[1] - fermion_levels[0]:.4f} mc^2")
print(f"indefinite metric: lowest energy = {metric_levels[0]:.4f} mc^2")
print(f"indefinite metric: one-quantum norm = {metric_norm:.1f}")
print("every check passed")
```

It prints:

```
reduced Compton wavelength L = 0.386159 pm
electron rest energy mc^2 = 510.9990 keV
Gaussian smearing width = 0.20 L
spacelike point: ct = 1.0 L, r = 3.0 L
timelike point: ct = 3.0 L, r = 1.0 L
near cone point: ct = 2.0 L, r = 2.1 L
Largest matrix elements at the spacelike point, smeared:
  particle part     = 7.713177e-04 L^-3
  antiparticle part = 7.713177e-04 L^-3
  their sum         = 5.5e-16 L^-3 (rounding)
unsmeared D_plus at the spacelike point = 4.422273e-04 L^-2
Coefficients of gamma0, gamma3, i*unit matrix, in L^-3:
  timelike, mode sum: 0.0144954, -0.0048715, 0.0115684
  timelike, closed form: 0.0144954, -0.0048715, 0.0115684
  near cone, mode sum: 0.1053228, -0.1373583, -0.0563801
  near cone, closed form: 0.1053228, -0.1373583, -0.0563801
  timelike, unsmeared: 0.0143099, -0.0047700, 0.0112594
timelike unsmeared gamma0 part = 0.24851 pm^-3
unsmeared Delta at timelike point = 0.0112594 L^-2
smearing error ratio, widths 0.2 L and 0.1 L = 4.0317
nonlocal commutator: ct = 0, r = 2.0 L
  its unit-matrix part, smeared = 3.682654e-03 L^-3
momentum k = (0.25, 0.50, 0.50) / L
mode energy = 1.2500 mc^2 = 638.749 keV
commutators, N = 1: lowest energy = -1.2500 mc^2
commutators, N = 2: lowest energy = -2.5000 mc^2
commutators, N = 3: lowest energy = -3.7500 mc^2
commutators, N = 4: lowest energy = -5.0000 mc^2
commutators, N = 5: lowest energy = -6.2500 mc^2
commutators, N = 6: lowest energy = -7.5000 mc^2
commutators, N = 6: lowest = -3832.49 keV
anticommutators, all 16 states: lowest = -2.5000 mc^2
  the same in keV = -1277.50 keV
  quanta in that lowest state = 2.0
  gap to next level = 1.2500 mc^2
indefinite metric: lowest energy = 1.2500 mc^2
indefinite metric: one-quantum norm = -1.0
every check passed
```
